# Low-field mobility from a zero-field Monte Carlo simulation

Carriers with charge of magnitude $e$ occupy one band with energy $E_k$, where $E_{-k}=E_k$. They scatter from state $k$ to $k'$ at the bare rate $S_{kk'}$, before Pauli blocking. A weak force $F=e\mathcal E$ acts along $x$, and $v_k=\hbar^{-1}\partial E_k/\partial k_x$. The phonons stay in equilibrium at temperature $T$, there is no magnetic field, and carrier-carrier collisions are left out. Scattering conserves spin, so the spin factor cancels from averages. The steady Boltzmann equation is

$$\frac F\hbar\frac{\partial f_k}{\partial k_x}=\sum_{k'}\left[S_{k'k}f_{k'}(1-f_k)-S_{kk'}f_k(1-f_{k'})\right].$$

Write $f$ for the equilibrium Fermi function $f^0_k$, $f'$ for $f^0_{k'}$, and $w=f(1-f)$. Detailed balance reads $S_{kk'}f(1-f')=S_{k'k}f'(1-f)$.

## (a) Linear response with Pauli blocking

**Linearise the equation about equilibrium. Which random process governs the perturbation, what is its stationary weight, and what is the mobility?**

Insert $f+\delta_k$ for the distribution and keep first-order terms. The gain term gives $S_{k'k}[\delta_{k'}(1-f)-f'\delta_k]$, and the loss term gives $-S_{kk'}[\delta_k(1-f')-f\delta_{k'}]$. Collecting the coefficients of $\delta_{k'}$ and $\delta_k$ gives

$$C_1=\sum_{k'}\left[\hat S_{k'k}\delta_{k'}-\hat S_{kk'}\delta_k\right],\qquad \hat S_{kk'}=S_{kk'}(1-f')+S_{k'k}f'.$$

This is the gain-loss form of independent walkers jumping at rates $\hat S$. Detailed balance replaces $S_{k'k}f'$ by $S_{kk'}f(1-f')/(1-f)$, so

$$\hat S_{kk'}=S_{kk'}(1-f')\left[1+\frac f{1-f}\right]=S_{kk'}\frac{1-f'}{1-f}.$$

Hence $w\hat S_{kk'}=fS_{kk'}(1-f')$, which detailed balance makes symmetric under $k\leftrightarrow k'$. The stationary weight of the walkers is therefore $w$, not $f$.

In the drift term, which already contains $F$, the distribution may be replaced by $f$. Since $\partial f/\partial E=-w/k_BT$,

$$\frac F\hbar\frac{\partial f}{\partial k_x}=-\frac{Fv_kw_k}{k_BT}.$$

Set $\delta_k=w_k\phi_k$. The symmetry of $w\hat S$ turns the collision term into

$$C_1=w_k\sum_{k'}\hat S_{kk'}(\phi_{k'}-\phi_k)\equiv-w_k(L\phi)_k.$$

Equating the two sides gives $L\phi=Fv/k_BT$. Let $h$ solve $Lh=v$, so that $\phi=Fh/k_BT$. If the scattering connects all states, a solution exists because $\sum_kw_kv_k=0$: $w$ is even and $v$ is odd. A constant may be added to $h$ to keep the density fixed, and for the same reason it carries no current.

The equilibrium current vanishes, so the drift velocity is $\sum_kv_k\delta_k/\sum_kf_k$. Dividing by $\mathcal E=F/e$ gives

$$\mu=\frac e{k_BT}\,\frac{\sum_kw_k}{\sum_kf_k}\,D,\qquad D=\frac{\sum_kw_kv_kh_k}{\sum_kw_k}.$$

Because $\partial f/\partial E_F=w/k_BT$, the middle ratio equals $k_BT\,\partial\ln n/\partial E_F$, where $n$ is the carrier density. It tends to one in a dilute gas, where $w\to f$.

## (b) From response to a trajectory

**Express $D$ through a field-free trajectory, using only quantities known at its scattering events.**

Let $u_k(t)$ be the mean velocity at time $t$ of a walker that started in $k$. In a first short interval $dt$ it jumps to $k'$ with probability $\hat S_{kk'}dt$, so

$$u_k(t+dt)=u_k(t)+dt\sum_{k'}\hat S_{kk'}[u_{k'}(t)-u_k(t)],\qquad \partial_tu=-Lu.$$

Integrate over all times, assuming that memory decays. The scattering may split the states into unconnected sets, as in parts (d) and (e), where elastic events keep the energy and phonons change it only by fixed steps. The argument, and the existence of $h$, still hold if each set contains $-k$ along with $k$, because the $w$-weighted mean velocity then vanishes in every set. Then $L\int_0^\infty u\,dt=u(0)-u(\infty)=v$, because $u(\infty)$ is the stationary mean velocity, which is zero. Thus $h=\int_0^\infty u\,dt$, up to the harmless constant, and

$$D=\int_0^\infty\langle v(0)v(t)\rangle_w\,dt.$$

Without a field the velocity is constant during a flight. A flight in state $k_j$ has an exponentially distributed duration of mean $1/\lambda_j$, where $\lambda_k=\sum_{k'}\hat S_{kk'}$. The exponential law has no memory, so a flight met at time zero has the same mean remaining duration. With $x_j=v_j/\lambda_j$,

$$h_{k_0}=\mathrm E\left[\sum_{j\ge0}x_j\,\Big|\,k_0\right].$$

A list of flights does not sample $w$: states that are left quickly appear more often per unit time. The flight list has weight $p_k\propto w_k\lambda_k$. This is stationary under the jump probabilities $\hat S_{kk'}/\lambda_k$, since $\sum_kw_k\hat S_{kk'}=w_{k'}\lambda_{k'}$. A time average is recovered through $\langle A\rangle_w=\mathrm E_p[A/\lambda]/\mathrm E_p[1/\lambda]$. With $A=vh$,

$$D=\frac{\mathrm E_p[x_0\sum_{j\ge0}x_j]}{\mathrm E_p[1/\lambda_0]}
=\frac{\mathrm E_p[x_i\sum_{j\le i}x_j]}{\mathrm E_p[1/\lambda_i]}.$$

The second form follows from stationarity, because the mean of $x_0x_l$ equals that of $x_{i-l}x_i$. It suits a simulation: at each flight add $x_i$ to a running sum $W$, then add $x_iW$ to the numerator and $1/\lambda_i$ to the denominator.

These steps were tested on a periodic band of 41 states with $E=-\cos k$, $k_BT=0.5$, $E_F=-0.3$ and random anisotropic rates obeying detailed balance. The full nonlinear Boltzmann equation, solved at forces $\pm0.002$, gave the mobility 0.528964 in model units. The response formula, the time integral and the sum over jumps each gave 0.528968.

## (c) Resetting the sum and using random flight times

**When may $W$ be set to zero? What changes if random flight times $\tau_i$ replace $1/\lambda_i$?**

Suppose the rates are unchanged when both $k$ and $k'$ are reversed. Then $h$ can be chosen odd. If an event leaves the carrier with equal probability in $k$ and $-k$, whatever its past, the mean of $h$ after the event is zero. All products of velocities before and after that event then average to zero. Setting $W=0$ there leaves the expectation unchanged and removes terms that contribute only noise. Polar-phonon scattering favours small angles, so it does not permit the reset.

For random times, different flights satisfy $\mathrm E[\tau_i\tau_j]=1/(\lambda_i\lambda_j)$ at given states, so the cross terms are unchanged. For the same flight,

$$\mathrm E[\tau_i^2]=\int_0^\infty\tau^2\lambda_ie^{-\lambda_i\tau}d\tau=\frac2{\lambda_i^2}.$$

The self term must therefore be $\tfrac12v_i^2\tau_i^2$. Without the half, $D$ is too large by $\mathrm E_p[v^2/\lambda^2]/\mathrm E_p[1/\lambda]=\langle v^2/\lambda\rangle_w$. This is the first-flight part of $D$, the value obtained if every memory of earlier velocity is dropped.

## (d) A solvable limit, and the tagged electron

**Take a parabolic two-dimensional band of mass $m$ with elastic, isotropic scattering at constant bare rate $\Gamma$. Find $\mu$. Compare it with the value found by following one electron through a gas that stays in equilibrium.**

For elastic events $f'=f$, so $\hat S=S$ and $\lambda=\Gamma$. Each event randomises the direction, so $h=v/\Gamma$. The angular average of $v^2$ is $E/m$, and the density of states is constant. With $\eta=E_F/k_BT$, measured from the band edge, integration by parts gives

$$\int_0^\infty Ew\,dE=-k_BT\int_0^\infty E\frac{\partial f}{\partial E}dE=k_BT\int_0^\infty f\,dE.$$

Therefore

$$\mu=\frac e{k_BT}\,\frac{\int Ew\,dE}{m\Gamma\int f\,dE}=\frac e{m\Gamma},$$

the Drude result at any degeneracy.

A tagged electron in an equilibrium gas jumps at $S_{kk'}(1-f')$ and has stationary weight $f$. Its rate is $\Gamma(1-f)$, and $f/(1-f)=e^{\eta-E/k_BT}$. Inserting its diffusion coefficient into $eD/k_BT$ gives

$$\mu_{\rm tag}=\frac{e}{k_BTm\Gamma}\,\frac{\int Ee^{\eta-E/k_BT}dE}{\int f\,dE}
=\frac e{m\Gamma}\,\frac{e^\eta}{\ln(1+e^\eta)}.$$

Here the upper integral is $(k_BT)^2e^\eta$ and the lower one is $k_BT\ln(1+e^\eta)$. The ratio tends to one for $\eta\to-\infty$ and grows with degeneracy. Tracer diffusion treats the surrounding gas as unperturbed, whereas a field shifts all carriers and so changes the blocking as well. In the 41-state band the tagged value was 2.287, against 0.529 from the nonlinear equation.

## (e) A quantum-well channel

**Apply the estimator to a 10 nm In$_{0.53}$Ga$_{0.47}$As well at 300 K with $n_s=10^{12}$ cm$^{-2}$.**

*Model.* The parameters are rough typical values. One parabolic subband of an infinite well has $m=0.05\,m_0$, with $m_0$ the free-electron mass. Polar phonons have energy $\hbar\omega=33$ meV and occupation $N=0.387$; the permittivities are $\epsilon_s=13.9$ and $\epsilon_\infty=11.6$. The bulk Fröhlich coupling at wavevector $(q,q_z)$ in volume $V$ is taken as

$$|M|^2=\frac{e^2\hbar\omega\kappa}{2\epsilon_0V(q^2+q_z^2)}N_\pm,\qquad \kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_s},$$

with $N_\pm=N+1$ for emission and $N$ for absorption. Let $\psi(z)$ be the subband function. Summing over $q_z$ with the overlap factors uses

$$\int\frac{dq_z}{2\pi}\frac{e^{iq_z(z-z')}}{q^2+q_z^2}=\frac{e^{-q|z-z'|}}{2q},$$

so the sum yields $H(q)/2q$ per unit area, where $H=\iint\psi^2(z)\psi^2(z')e^{-q|z-z'|}dz\,dz'$. The golden rule, with $m/(4\pi^2\hbar^2)$ final states per area, energy and angle, gives the bare rate per angle

$$\frac{2\pi}\hbar\,\frac{e^2\hbar\omega\kappa}{2\epsilon_0}\,\frac H{2q}\,\frac m{4\pi^2\hbar^2}N_\pm
=\frac{e^2\omega\kappa m}{8\pi\epsilon_0\hbar^2}\,\frac{H(q)}qN_\pm.$$

Alloy disorder and acoustic phonons are short-ranged and treated as elastic. Their bulk strengths $V|M|^2$ are taken as $x(1-x)(a^3/4)U^2$ and $\Xi^2k_BT/\rho c^2$, the latter including absorption and emission at high temperature. The well multiplies both by $\int\psi^4dz=3/2L$. With $m/2\pi\hbar^2$ states per area and energy,

$$\Gamma=\frac m{\hbar^3}\,\frac3{2L}\left[x(1-x)\frac{a^3}4U^2+\frac{\Xi^2k_BT}{\rho c^2}\right].$$

For $x=0.53$, $a=0.587$ nm, alloy potential $U=0.5$ eV, deformation potential $\Xi=7$ eV, density $\rho=5500$ kg/m$^3$ and sound speed $c=4300$ m/s, $\Gamma=0.769$ ps$^{-1}$. By part (d), this scattering alone would give about 45,700 cm$^2$/Vs.

*Sampling.* Since $w\,dE=-k_BT\,df$, the fraction of the weight above $E$ is $u=f(E)/f(0)$. Solving for $E$ gives

$$E=E_F+k_BT\ln\left[\frac1{uf(0)}-1\right],\qquad 0<u\le1.$$

Uniform $u$ and a random direction sample $w$; accepting in proportion to $\lambda$ then samples $p$. Phonon rates carry the factor $(1-f')/(1-f)$, while $\Gamma$ is unchanged. Only the isotropic elastic events reset $W$; they are 10.6% of all events. By isotropy, $x_iW$ is replaced by half the dot product of the two-dimensional vectors.

*Prefactor.* Here $E_F=43.46$ meV and $k_BT=25.85$ meV, so $\eta=1.681$ and $\ln(1+e^\eta)=1.852$. With $f(0)=0.8431$,

$$\frac{\sum w}{\sum f}=\frac{f(0)}{\ln(1+e^\eta)}=\frac{0.8431}{1.852}=0.455.$$

*Result.* With 20,000 walkers and 200 flights each,

$$\mu=9375\pm20\ \mathrm{cm^2/Vs}=0.9375\pm0.0020\ \mathrm{m^2/Vs},$$

where the uncertainty is one statistical standard error. Inverting the mobility formula gives $D=9375\times0.02585/0.4552=532$ cm$^2$/s.

An independent solution writes $h=g(E)\cos\varphi$, with $\varphi$ the angle between $k$ and $x$. A phonon turning the carrier by $\theta$ contributes $\cos\theta$ on average, so

$$\lambda(E)g(E)-\sum_\pm B_\pm(E)g(E\pm\hbar\omega)=|v(E)|,$$

where $B_\pm$ is the modified phonon rate integrated with $\cos\theta$. This couples only energies spaced by $\hbar\omega$, and its numerical solution gives 9422 cm$^2$/Vs.

The Monte Carlo value is lower by 47 cm$^2$/Vs, or 2.4 standard errors. This is a start-up bias. Every walker starts with $W=0$, so a correlation between flights $l$ apart is counted $200-l$ times but divided by 200. The memory part of the mobility is $9422-4650=4772$ cm$^2$/Vs, so the loss is $4772/200\approx24$ cm$^2$/Vs per flight of mean lag. Applying the jump operator $B_\pm/\lambda$ repeatedly to $|v|/\lambda$ gives the correlation at each lag. The mean lag is 2.07 flights, so the expected loss is 49 cm$^2$/Vs, which accounts for the difference to within 0.1 standard error. Longer trajectories, or leaving the first flights out of both averages while $W$ builds up, reduce this bias.

Random flight times gave $9336\pm24$ cm$^2$/Vs, low by 3.5 standard errors; the same start-up loss applies and leaves a shortfall of 1.5 standard errors. Omitting the half gave 13,979 cm$^2$/Vs, an excess close to the first-flight value of 4653 cm$^2$/Vs, as part (c) requires. Velocity memory thus supplies about half the mobility.

The tagged-electron value is 26,605 cm$^2$/Vs, 2.8 times the deterministic mobility. The elastic formula of part (d) gives $5.37/1.852=2.9$ at this $\eta$, but most events here are inelastic, so the closeness of the two ratios is not a test of either.

*Why zero field helps.* At 100 V/cm the drift velocity is $9.42\times10^5$ cm/s, while one velocity component has an rms value of $3.76\times10^7$ cm/s. A direct average with 1% statistical error needs about

$$\left(\frac{3.76\times10^7}{0.01\times9.42\times10^5}\right)^2\approx1.6\times10^7$$

independent velocity samples, a number that grows as $\mathcal E^{-2}$. The zero-field run used $4\times10^6$ correlated flights and reached a statistical error of 0.2%.

*Beside a real channel.* Room-temperature mobilities of good InGaAs wells are roughly $10^4$ cm$^2$/Vs, so the result has the right size; it does not predict a particular wafer. The following estimates change one effect at a time at fixed $n_s$, relative to 9422 cm$^2$/Vs:

- Nonparabolicity of 1.2 eV$^{-1}$, represented only by a single mass of $0.0568\,m_0$, lowers the mobility by 18%. Letting the velocity and density of states vary with energy, with $0.05\,m_0$ as the edge mass and Bloch overlap factors ignored, lowers it by about 24%.
- Roughness of height 0.3 nm and correlation length 5 nm at one interface lowers it by 9%. A well has two interfaces; independent roughness of this size at both lowers it by about one sixth.
- Remote donors of density $n_s$, 10 nm from the well centre, lower it by 5% if the electrons are treated as a thin sheet; the finite width of the subband function raises this to about 6%.
- Static screening of the polar coupling, evaluated with $\epsilon_s$ and the constant long-wavelength screening wavenumber, raises it by 28%. The wavevector-dependent random-phase dielectric function gives 23% at zero frequency and 20% at the phonon frequency, and using $\epsilon_\infty$ in place of $\epsilon_s$ adds about 4 points to each. At a typical transfer of 0.21 nm$^{-1}$ the phonon energy lies inside the particle-hole continuum, where there is no well-defined plasmon. The plasmon reaches the phonon energy near 0.05 nm$^{-1}$, and its mixing with the phonon is left out of all these estimates.

In the infinite-well model the second subband holds about 0.05% of the first subband's density, so neglecting its occupation is safe there. Finite barriers bring the subbands closer together; for a barrier near 0.5 eV the share rises to between 1% and 2%, which is still small. Such a barrier also widens the subband function, which lowers $H(q)$ and $\int\psi^4dz$ and raises the mobility by 17% to 19% at the same in-plane mass. The collision broadening, 4.8 meV, is 19% of $k_BT$; the semiclassical picture is usable but not sharply justified. These model errors far exceed the statistical error, so for a real channel the result is best read as roughly $10^4$ cm$^2$/Vs. The remaining values are in the numerical output.

## Computed results

```
Toy mobility, nonlinear equation: 0.528964 (model units)
Toy mobility, response formula: 0.528968 (model units)
Toy mobility, time integral: 0.528968 (model units)
Toy mobility, jump sum: 0.528968 (model units)
Toy mobility, tagged electron: 2.286641 (model units)
Temperature: 300 K; kT: 25.85 meV
Mass: 0.050 m_e; well width: 10 nm
Sheet density: 1.0e+12 cm^-2
Phonon energy: 33 meV; occupation: 0.3870
Permittivities: static 13.9, high-frequency 11.6
In fraction: 0.53; lattice constant: 0.587 nm
Alloy potential: 0.5 eV; deformation potential: 7.0 eV
Mass density: 5500 kg/m^3; sound speed: 4300 m/s
Fermi level above subband edge: 43.46 meV
Occupation at subband edge: 0.8431
Einstein factor sum w/sum f0: 0.4552
Isotropic elastic rate: 0.7693 ps^-1
Polar rate prefactor: 0.3379 ps^-1 nm^-1
Time-averaged total modified rate: 7.286 ps^-1
Walkers: 20000; events per walker: 200
Isotropic share of events: 0.1056
Mean energy, Monte Carlo: 56.81 meV
Mean energy, weight w: 56.79 meV
Mobility, deterministic: 9422.0 cm2/Vs
Mobility, Monte Carlo: 9375.0 +/- 19.6 cm2/Vs
Mobility, random times: 9335.5 +/- 24.4 cm2/Vs
Mobility, half factor omitted: 13978.9 cm2/Vs
First-flight mobility, Monte Carlo: 4653.4 cm2/Vs
First-flight mobility, deterministic: 4650.4 cm2/Vs
Tagged-electron value: 26604.7 cm2/Vs
Isotropic scattering alone: 45724.5 cm2/Vs
Rms velocity component: 3.761e+07 cm/s
Drift velocity at 100 V/cm: 9.422e+05 cm/s
Independent samples for 1% at 100 V/cm: 1.59e+07
Subband edge E1: 75.2 meV; E2-E1: 225.6 meV
Second-subband/first-subband density: 4.70e-04
Nonparabolicity: 1.2 eV^-1; sizing mass: 0.0568 m_e
Mobility with sizing mass: 7714.9 cm2/Vs
Static screening wavenumber: 0.1146 nm^-1
Mobility with static polar screening: 12026.0 cm2/Vs
Typical q: 0.2081 nm^-1; plasmon: 45.4 meV
Roughness height: 0.3 nm; length: 5.0 nm
Mobility with roughness added: 8551.5 cm2/Vs
Donor plane to well centre: 10 nm
Mobility with remote donors added: 8938.5 cm2/Vs
Collision broadening hbar*rate: 4.80 meV
```
